RECOMBINATION CEILING ON IONISER PERFORMANCE
Comments on each line of the argument

The result

Air leaves an ioniser at x = 0 with equal number densities n₀ of positive and negative ions and moves along x at speed U. Then

n(x) = n₀/(1 + k n₀ x/U) < U/(k x),

and the decay time of a small charge on an isolated conductor at x satisfies

τ > ε₀ k x/(e μ U).

Conventions

n is the density of one sign of ion, not of both together. Each ion carries one elementary charge, +e or −e. The coefficient k is defined by the rate k n₊ n₋, the number of recombination events per unit volume and time. μ > 0 is the mobility of the ions that the object attracts, called counter-ions; the others are like ions. The decay time is the time in which the charge falls to 1/exp(1) of its starting value.

Premises

(a) The stream is steady, with uniform speed U and constant cross-section. Past x = 0 it has no ion source.
(b) In the undisturbed stream, ions move with the air. Diffusion, drift and loss to walls are left out.
(c) The air is incompressible and has permittivity ε₀.
(d) The object disturbs a neighbourhood so short compared with x that the change of n(x) across it is left out. Ions enter this neighbourhood at density n(x).
(e) In the neighbourhood, counter-ions are at least as dense as like ions, and diffusion is left out.
(f) The electric field at the object's surface has one sign all over. The object loses charge through ions alone.

1. Beside "the two densities stay equal"

Take a slab of the stream between x and x + dx, with cross-section A. Positive ions enter at the rate A U n₊(x) and leave at the rate A U n₊(x + dx). The difference is what recombination removes, k n₊ n₋ A dx. Dividing by A dx gives

U dn₊/dx = −k n₊ n₋.

One event removes one ion of each sign, so the negative ions have the same right-hand side:

U dn₋/dx = −k n₊ n₋.

Subtracting the two lines gives d(n₊ − n₋)/dx = 0. The difference is zero at x = 0 and therefore stays zero. With n₊ = n₋ = n, both lines become

U dn/dx = −k n².

2. Beside "k n²": where a factor of two can slip in

Let N = 2n be the density of all ions. Multiplying the last equation by 2 and putting n = N/2 gives

U dN/dx = −2k (N/2)² = −(k/2) N².

The coefficient is k for one sign and k/2 for the total. The ceiling on N is accordingly 2U/(k x), twice the ceiling on n. The discharge of an object uses one sign, so n is the density to carry forward.

3. Beside "integrating"

Work with 1/n. By the chain rule,

d(1/n)/dx = −(1/n²) dn/dx = k/U.

The right-hand side is constant, so 1/n grows linearly from its starting value 1/n₀:

1/n(x) = 1/n₀ + k x/U.

Taking the reciprocal and multiplying top and bottom by n₀ gives

n(x) = n₀/(1 + k n₀ x/U).

4. Beside "n cannot exceed U/(k x)"

For finite n₀ the term 1/n₀ is positive. Hence 1/n > k x/U, which is n < U/(k x) for every x > 0.

No lower ceiling would do. As n₀ grows without limit at fixed x, 1/n₀ tends to zero and n tends to U/(k x). The ceiling is thus the least upper bound over all source strengths, and no finite source reaches it.

The approach is governed by the pure number s = k n₀ x/U. Dividing n by its ceiling gives

n/[U/(k x)] = s/(1 + s).

At s = 1 the stream has half the ceiling density.

5. Beside "equal": what an imbalance changes

Keep premises (a) and (b), but let the majority exceed the minority by δ > 0. Comment 1 shows that δ is constant along the stream. The minority density M obeys

U dM/dx = −k M (M + δ).

Differentiate the logarithm of (M + δ)/M:

d/dx ln[(M + δ)/M] = −δ (dM/dx)/[M (M + δ)] = k δ/U.

With M = M₀ at x = 0, integration gives

M(x) = δ/[(1 + δ/M₀) exp(k δ x/U) − 1].

Dropping the positive term δ/M₀ makes the denominator smaller, and exp(z) − 1 > z for z > 0. Therefore

M < δ/[exp(k δ x/U) − 1] < U/(k x).

The minority still obeys the ceiling. The majority density M + δ is greater than δ at every x, so it exceeds U/(k x) once x ≥ U/(k δ). The ceiling for both signs therefore needs the balance stated at the start.

6. Beside "the density at the object is n(x)"

The object's field pulls counter-ions in, and this might seem to concentrate them. It does not, under premises (c) to (e).

Take a positive object. The counter-ions are negative, with density m; the like ions have density p. With air velocity u and field E, counter-ions move at w = u − μE. Their balance is

∂m/∂t + ∇·(m w) = −k m p.

Expand the divergence and follow a parcel of counter-ions moving at w:

dm/dt = −m ∇·w − k m p.

Incompressible air has ∇·u = 0, and Gauss's law gives ∇·E = e(p − m)/ε₀. So

∇·w = −μ ∇·E = μ e (m − p)/ε₀,

dm/dt = −(μ e/ε₀) m (m − p) − k m p.

By premise (e), m ≥ p, so neither term on the right is positive. The density cannot rise on the way in. A parcel that enters at n(x) reaches the surface with density m_s ≤ n(x).

For a negative object, exchange the two signs of ion and reverse the field. The same inequality follows.

7. Beside "the object's charge decays"

Let the object carry Q > 0, and let E_n be the outward normal field at its surface. The air has no normal velocity there, so drift alone brings ions in. Counter-ions arrive at m_s μ E_n per unit area and time, each bringing −e. Like ions are driven away and bring nothing. Hence

dQ/dt = −e μ ∮ m_s E_n dA.

Since E_n ≥ 0 and m_s ≤ n(x),

dQ/dt ≥ −e μ n(x) ∮ E_n dA = −e μ n(x) Q/ε₀.

The last step is Gauss's law on a surface just outside the object. It encloses Q and none of the space charge in the air, so space charge does not alter this step.

8. Beside "decay time"

Define τₓ = ε₀/[e μ n(x)]. The last inequality becomes d(ln Q)/dt ≥ −1/τₓ. Integrating from Q₀ at t = 0 gives

Q(t) ≥ Q₀ exp(−t/τₓ).

The charge therefore cannot reach Q₀/exp(1) before t = τₓ, and the decay time satisfies τ ≥ τₓ. Equality holds when m_s = n(x) over the whole surface throughout the decay.

For a fall to Q₀/r, with r > 1, the same inequality gives a least time τₓ ln r.

9. Beside "isolated": why capacitance is absent

The collecting current is bounded by a multiple of Q, and Gauss's law fixes that multiple without reference to shape or size. For constant capacitance the voltage is proportional to Q and has the same decay time.

Suppose an insulating support covers part of the surface, so that a constant fraction f < 1 of the electric flux leaves through air. The integral in comment 7 then becomes f Q/ε₀, and the least decay time rises to τₓ/f. Such a support does not lower the floor.

10. Beside "cannot be below ε₀ k x/(e μ U)"

Insert 1/n(x) from comment 3 into τₓ:

τₓ = ε₀/(e μ n₀) + ε₀ k x/(e μ U).

The first term belongs to the source and falls as n₀ rises. The second belongs to the journey and does not contain n₀. Since the first is positive for every finite source,

τ ≥ τₓ > ε₀ k x/(e μ U).

This is the floor on the decay time. Divided by the travel time x/U it becomes ε₀ k/(e μ), a pure number that contains neither the distance nor the speed. Halving the travel time therefore halves the floor, whether by a shorter path or by a faster stream.

11. Numerical illustration: slow flow in a wafer stocker

Air moves at U = 0.1 m/s past an isolated conducting sphere placed x = 0.5 m downstream of the ioniser outlet. The model uses these assumed parameters:

recombination coefficient k = 1.5 × 10⁻¹² m³/s
counter-ion mobility μ = 1.5 × 10⁻⁴ m²/(V s)
outlet density of each sign n₀ = 10¹² m⁻³
starting charge on the sphere Q₀ = 10⁻¹¹ C

The travel time is x/U = 5 s, and s = k n₀ x/U = 7.50. The density at the sphere and its ceiling are

n(x) = 1.18 × 10¹¹ m⁻³
U/(k x) = 1.33 × 10¹¹ m⁻³

The stream thus holds 88.2 percent of the ceiling density. The two terms of τₓ are

source term: 0.368 s
recombination floor: 2.76 s
sum τₓ: 3.13 s

For a fall to one tenth of the starting charge, the floor is multiplied by ln 10 and becomes 6.36 s.

Two changes show which term matters. An outlet density ten times as high brings τₓ to 2.80 s. Doubling the air speed at the original outlet density brings it to 1.75 s. In this model the faster stream gives the greater reduction.

The pull of the sphere, whose radius is taken to be below x/10, can be compared with the speed of the stream. At a distance x/10 from its centre, the field of Q₀ alone moves counter-ions at μ Q₀/[4π ε₀ (x/10)²] = 0.00539 m/s. This is less than a tenth of the undisturbed air speed U.

With these assumed parameters, no increase in ioniser output can bring the sphere's decay time down to 2.76 s while the distance and air speed stay as they are.